Double hysteresis and two switching instabilities in Kittel's antiferroelectric model

**1. A case with one coupling**

Take a crystal with two equivalent sublattices, whose polarizations Pa and Pb can point up or down along one axis. Let the energy per volume contain a coupling that favours opposite signs, a quartic term that limits the size of each polarization, and the work of a field E:

G = g Pa Pb + h(Pa⁴ + Pb⁴) − E(Pa + Pb), g > 0, h > 0.

The polarization seen from outside is the sum P = Pa + Pb. The antipolar order is measured by the difference A = Pa − Pb. Then Pa = (P + A)/2 and Pb = (P − A)/2, so that

Pa Pb = (P² − A²)/4,
Pa⁴ + Pb⁴ = (P⁴ + 6P²A² + A⁴)/8.

In the second line the odd powers of A cancel between the sublattices. The energy becomes

G = (g/4)(P² − A²) + (h/8)(P⁴ + 6P²A² + A⁴) − EP.

At a stationary state both derivatives vanish:

∂G/∂A = −gA/2 + (h/2)(3P²A + A³) = 0,
∂G/∂P = gP/2 + (h/2)(P³ + 3PA²) − E = 0.

The first equation has two kinds of solution. Either A = 0, which is a polar state, or A² = g/h − 3P², which is an antipolar state tilted by the field. Put each into the second equation:

polar: E = gP/2 + hP³/2,
antipolar: E = gP/2 + hP³/2 + (3h/2)P(g/h − 3P²) = 2gP − 4hP³.

On the antipolar curve the field rises from zero, reaches a maximum and falls. The maximum is where 2g − 12hP² = 0, or P1² = g/(6h). Beyond that field the tilted state has nowhere to go. The limit is

E_F = 2gP1 − 4hP1³ = (2 − 2/3)gP1 = (4/3)g√[g/(6h)].

The polar curve has no such maximum. Its weakness is towards A. At A = 0 the curvature is

∂²G/∂A² = −g/2 + (3h/2)P²,

which is positive only for P² > P2² = g/(3h). When the field is lowered, the polar state is therefore lost at

E_B = P2(g/2 + g/6) = (2/3)g√[g/(3h)].

The ratio is E_B/E_F = (1/2)(P2/P1) = 1/√2. The two fields differ because two different events end the two states: a maximum of the curve E(P) in one case, and a loss of stiffness against A in the other.

**2. The general quartic energy**

Kittel's energy also has a quadratic term for each sublattice:

G = f(Pa² + Pb²) + g Pa Pb + h(Pa⁴ + Pb⁴) − E(Pa + Pb).

The sign of f is free, while g and h stay positive. The model is a mean-field one: each sublattice is uniform, E is the field inside the film, and the drive is slow enough for the state to follow a local minimum until that minimum disappears. Small fluctuations of A are present, but thermal jumps over barriers are left out until section 6.

With Pa² + Pb² = (P² + A²)/2, the energy is

G = (f/2 + g/4)P² + (f/2 − g/4)A² + (h/8)(P⁴ + 6P²A² + A⁴) − EP.

The stationary conditions are

(f − g/2)A + (h/2)(3P²A + A³) = 0,
(f + g/2)P + (h/2)(P³ + 3PA²) = E.

The antipolar solution is now

A² = (g − 2f)/h − 3P².

It exists at zero field if g > 2f. Substitution into the second condition gives

E = (f + g/2)P + hP³/2 + (3/2)(g − 2f)P − (9h/2)P³
 = 2(g − f)P − 4hP³.

The polar solution A = 0 gives

E = (f + g/2)P + hP³/2.

For f = 0 both curves return to those of section 1.

**3. Stability and the two soft modes**

A stationary state is a minimum if the matrix of second derivatives is positive. Its elements are

G_PP = f + g/2 + (3h/2)(P² + A²),
G_PA = 3hPA,
G_AA = f − g/2 + (3h/2)(P² + A²).

On the antipolar curve, f − g/2 = −(h/2)(3P² + A²), so G_AA = hA². This is positive, and the remaining condition is a positive determinant. Move along the curve by dP. Since ∂G/∂A stays zero,

G_PA dP + G_AA dA = 0, so dA/dP = −G_PA/G_AA = −3P/A.

The field changes by

dE/dP = G_PP + G_PA dA/dP = G_PP − G_PA²/G_AA.

Multiplying by G_AA gives the determinant:

G_PP G_AA − G_PA² = hA² dE/dP.

The antipolar state is thus stable while its own curve rises. Setting dE/dP = 2(g − f) − 12hP² to zero gives

P1² = (g − f)/(6h),
E_F = P1[2(g − f) − (2/3)(g − f)] = (4/3)(g − f)√[(g − f)/(6h)].

At this point a minimum and a saddle merge; the instability is a fold. There A1² = (g − 2f)/h − (g − f)/(2h) = (g − 3f)/(2h), and the soft direction is

δA/δP = −3P1/A1 = −√[3(g − f)/(g − 3f)].

The mode changes both P and A. For the parameters of section 7 it moves mainly the sublattice that opposes the field. As f approaches g/3, the two sublattices change by nearly equal and opposite amounts.

On the polar curve G_PA = 0, so the two directions separate:

G_AA = f − g/2 + (3h/2)P² = (3h/2)(P² − P2²), P2² = (g − 2f)/(3h),
G_PP = f + g/2 + (3h/2)P².

At P2 the second stiffness is f + g/2 + (g − 2f)/2 = g, still positive. When the field is lowered, the first loss of stability is therefore purely in A: one sublattice grows, the other shrinks, and P is unchanged to first order. The field is

E_B = P2[f + g/2 + (g − 2f)/6] = (2/3)(g + f)√[(g − 2f)/(3h)].

Here the antipolar curve meets the polar one, because A² = 3(P2² − P²) vanishes at P2. This instability is a pitchfork. The signs +A and −A are equivalent, and a fluctuation chooses between them.

**4. When there are two separate loops**

The fold lies on the real part of the antipolar curve only if P1 < P2:

(g − f)/6 < (g − 2f)/3, or f < g/3.

The polar state is lost before the field returns to zero only if E_B > 0, or f > −g. Separate double loops therefore require

−g < f < g/3.

In this window the order of the two fields follows from their squares:

E_F² − E_B² = (4/27h)[2(g − f)³ − (g + f)²(g − 2f)].

The two products are

2(g − f)³ = 2g³ − 6g²f + 6gf² − 2f³,
(g + f)²(g − 2f) = g³ − 3gf² − 2f³.

Their difference is g³ − 6g²f + 9gf² = g(g − 3f)². Hence

E_F² − E_B² = 4g(g − 3f)²/(27h) > 0.

It remains to see where each jump lands. Consider E > 0. Polar states with P < −P2 need a field below −E_B, so they do not occur. The antipolar cubic also has a negative root, with P² > (g − f)/(2h). That exceeds P2² when 3(g − f) > 2(g − 2f), or g + f > 0, which holds in the window; A would then be imaginary. The minima that remain are:

- 0 < E < E_B: the antipolar state, with either sign of A;
- E_B < E < E_F: the antipolar pair and the polar state;
- E > E_F: the polar state alone.

A rising field thus carries the film to the polar state at E_F, and a falling field returns it to the antipolar state at E_B. The energy is unchanged when E, Pa and Pb all change sign, so a second loop appears at −E_F and −E_B. To trace both, the peak field must exceed E_F in each direction.

**5. The two edges of the window**

At f = g/3 the fold and the pitchfork coincide, at the field (8g/27)√(g/h). Just below this value of f, divide the difference of squares by twice that field:

E_F − E_B ≈ (g − 3f)²/[4√(gh)].

The loop closes quadratically. For g/3 < f < g/2 the antipolar curve rises all the way to P2, with final slope 2(3f − g) > 0, and joins the polar curve without a jump. The material is still antiferroelectric, but this model then gives no hysteresis.

The same change appears in the energy near E_B. Let p be the deviation of P from its polar value at the given field, and let κ be G_AA there. To the order needed,

ΔG = κA²/2 + hA⁴/8 + (3h/2)P2A²p + gp²/2.

P adjusts so that p = −(3h/2)P2A²/g. Substitution adds −(9h²P2²/8g)A⁴ = −[3h(g − 2f)/(8g)]A⁴, and so

ΔG = κA²/2 − [h(g − 3f)/(4g)]A⁴.

For f < g/3 the quartic term is negative. Once κ reaches zero, nothing nearby stops the growth of A, and the state jumps. For f > g/3 it is positive, and A grows continuously.

At the other edge, f = −g, the backward field is zero. For f < −g it is negative: a film that has once been poled stays polar at zero field, although the antipolar state has the lower energy there. With g = 0.12, f = −0.15 and h = 3.0×10⁻⁴, in the units of section 7, the formulas give E_F = 4.41 MV/cm and E_B = −0.43 MV/cm. The two loops are no longer separated by an antipolar state at zero field.

**6. Work and thermal escape**

Along a stable curve dG = −P dE, since the other derivatives vanish. At a jump E is fixed and G drops. Over a full cycle G returns to its starting value, so the drops add up to −∮P dE. Because ∮d(EP) = 0, this equals ∮E dP. The area of the loops is therefore the sum of the energy drops at the jumps, and it is released as heat.

The limits E_F and E_B apply when no barrier is crossed. Near the fold, with δ = P − P1, the antipolar curve is E_F − 12hP1δ². At an applied field E, the slope of G along this curve is E_F − E − 12hP1δ². The minimum and the saddle are at δ = ∓δ0, where δ0² = (E_F − E)/(12hP1). Integration between them gives the barrier

B_F ≈ (4/3)(E_F − E)δ0 = (4/3)(E_F − E)^(3/2)/√(12hP1).

Near the pitchfork, the energy of section 5 has its maximum at A² = κg/[h(g − 3f)], with height κ²g/[4h(g − 3f)]. The slope of the polar curve at P2 is g, so κ ≈ 3hP2(E − E_B)/g, and

B_B ≈ 3(g − 2f)(E − E_B)²/[4g(g − 3f)].

Thermal escape lowers the forward field and raises the backward field. The powers 3/2 and 2 reflect the two kinds of instability.

**7. A 10 nm capacitor**

Use MV/cm for field and µC/cm² for polarization; their product is J/cm³. Take round parameters for a metal–antiferroelectric–metal capacitor:

f = −0.04 and g = 0.12 (MV/cm)/(µC/cm²),
h = 3.0×10⁻⁴ (MV/cm)/(µC/cm²)³.

Since −0.12 < −0.04 < 0.04, there are two separate loops. At zero field each sublattice carries ½√(0.20/0.0003) = 12.9 µC/cm², with opposite signs. The limits are

P1 = √(0.16/0.0018) = 9.43 µC/cm²,
P2 = √(0.20/0.0009) = 14.9 µC/cm²,
E_F = (4/3)(0.16)(9.43) = 2.01 MV/cm,
E_B = (2/3)(0.08)(14.9) = 0.80 MV/cm.

Across 10 nm, with electrodes that screen the polarization perfectly, these are 2.01 V and 0.80 V. At the fold A1 = √(0.24/0.0006) = 20.0 µC/cm², so the sublattices carry 14.7 and −5.3 µC/cm². The soft mode has δA/δP = −1.41. For a unit change of P, the opposing sublattice changes by (1 + 1.41)/2 = 1.21 and the other by −0.21.

The landing points are roots of the cubic curves. After the forward jump, 0.02P + 0.00015P³ = 2.01 gives P = 21.9 µC/cm². After the backward jump, 0.32P − 0.0012P³ = 0.795 gives P = 2.5 µC/cm². Putting the states before and after each jump into G gives drops of 6.8 and 9.9 J/cm³. A full cycle contains each twice and dissipates 33 J/cm³. With a rough heat capacity of 3 J/(cm³ K), that would warm the film by 11 K per cycle if no heat escaped.

The antipolar and polar energies are equal at 1.52 MV/cm, found by numerical root search. The barrier there is 2.5 J/cm³. Both states thus persist well past the field of equal energy, which is the source of the hysteresis.

**8. Beside real films**

These parameters lie in the rough regime of thin ZrO2 films, with switching fields of a few MV/cm and polarization near 20 µC/cm². The low-field relative permittivity, 1 + 1/[2(g − f)ε0] = 36, is also of a reasonable size. In ZrO2 the field induces a polar crystal phase, so Pa and Pb are effective variables, not identified ionic sublattices. Real films also break the assumption of uniform switching: they have grains, domains and defects. To size one part of this, let a cube switch as a unit at 300 K when its barrier falls to kT ln(10¹² s⁻¹ × 1 ms) = 0.54 eV. Solving for that barrier numerically, with the full curves, gives

10 nm cube: 1.96 and 0.93 MV/cm,
5 nm cube: 1.80 and 1.17 MV/cm,

for the forward and backward fields. The smaller cube shifts them by −0.21 and +0.38 MV/cm from the ideal limits. The estimate leaves out the depolarizing field that arises when one cube changes its polarization and the film around it does not. It also leaves out the energy of the walls around the switched cube. Both raise the barrier, so the shifts for such a cube would be smaller, and the forward shift may nearly vanish. A spread of grains would smear the jumps further, by an amount this estimate does not give.

Temperature also changes the parameters. Let f alone vary, at the rate 1/(ε0C) set by a rough Curie constant C = 10⁵ K. Warming by 100 K raises f to −0.029, and the ideal limits become 1.80 and 0.85 MV/cm. The opposite shifts follow from

dE_F/df = −2P1, dE_B/df = −2fP2/(g − 2f),

the second being positive for f < 0. These shifts belong to the model with f alone varying and are not a forecast for ZrO2. There the field turns a nonpolar parent phase into a polar one, and heating that favours the parent phase tends to raise both fields.

A peak field of 3 MV/cm is 0.75 of a rough breakdown field of 4 MV/cm, so the margin is small. The Fowler–Nordheim formula, with a rough 2 eV barrier and 0.3 electron masses, gives 1×10⁻⁸ A/cm² at that peak. In 1 ms this passes 1×10⁻⁵ µC/cm², negligible beside the switched charge. The result depends exponentially on the rough barrier: with 1.5 eV the same formula gives about 3×10⁻³ A/cm², or 3 µC/cm² in 1 ms, which is not negligible. Leakage through traps is not included.

**9. Adding a gate dielectric**

Put a linear layer of thickness d and relative permittivity ε in series with the film of thickness t. The voltage V across both, and the continuity of displacement, give

V = tE + dE_i, ε0E + P = ε0εE_i.

Eliminate the dielectric field E_i and divide by t + d/ε:

V/(t + d/ε) = E + kP, k = d/[ε0(εt + d)].

The left side acts as the applied field. The force on P is reduced by kP, which is the same as adding kP²/2 to G. Since P² = Pa² + Pb² + 2PaPb, this is again Kittel's energy, with

f → f + k/2, g → g + k.

The combination g − 2f is unchanged, so the polar state is still lost at P2: its soft mode has no net polarization and does not feel the layer to first order. The forward fold does feel it, moving to a larger P1. The hysteresis measure g − 3f becomes g − 3f − k/2, and the loop disappears at k = 2(g − 3f).

For 0.5 nm of SiO2, with ε = 3.9 and the film held fixed, k = 0.143 (MV/cm)/(µC/cm²). The switching voltages across the two layers become 3.54 V and 2.96 V. Their separation is 0.58 V, against 1.22 V for the film alone. The critical k is 0.48 in the same units, which corresponds to 1.73 nm of SiO2.

These results assume a laterally uniform polarization and an ideal dielectric. The layer opposes a fine pattern of domains less strongly than a uniform change of P, so domains can form even where the uniform model has no loop. The second assumption fails outright here. At the forward fold P is 11.3 µC/cm² and the SiO2 field is 33 MV/cm, against a rough breakdown field of 10 MV/cm for thick SiO2. At 10 MV/cm the oxide can support a displacement of only 3.5 µC/cm². The polar state of the film alone, just after its forward jump, corresponds to 1.4×10¹⁴ elementary charges per cm², which a semiconductor channel would also have to supply if nothing else compensated it. For these parameters the full uniform loop belongs to a capacitor with metal electrodes. Even there, the finite screening length of a real metal acts as a thin series layer, which raises both switching voltages and narrows the loop. Wiring such a capacitor in series with a transistor gate relieves the gate oxide only if the gate area is several times larger, because the two carry the same charge. A film placed directly on a SiO2 gate oxide thick enough to insulate would reach oxide breakdown first, unless trapped charge or leakage screened the polarization. A layer as thin as 0.5 nm does not insulate: 10 MV/cm across it is only 0.5 V, and direct tunnelling carries large currents at lower voltages. If interface states can take the charge, leakage sets in before breakdown.

Numbers in the example were calculated in double precision.
